## The BET multilayer isotherm

Oxygen gas in contact with a cold gate-oxide film can adsorb in more than one layer. The Brunauer–Emmett–Teller (BET) model describes this adsorption by independent stacks of molecules. The adsorbed amount then depends on two parameters, the monolayer capacity $n_m$ and a constant $C$ that compares the first layer with the layers above it.

### Premises and conventions

The temperature $T$ is fixed, and $k$ is the Boltzmann constant. The amounts $n$ and $n_m$ are numbers of molecules. Energies are counted from an isolated gas molecule at rest in its internal ground state. Binding energies $E_1$ and $E_L$ are positive when binding lowers the energy.

1. The surface has $M$ equivalent, distinguishable sites. Each site carries a stack of $s=0,1,2,\dots$ molecules, with no upper limit on $s$. Different stacks do not interact.
2. The first molecule of a stack contributes the partition-function factor $q_1=j_1e^{E_1/kT}$. Each higher molecule contributes $q_L=j_Le^{E_L/kT}$. The factors $j_1$ and $j_L$ contain the motion of the bound molecule and depend on $T$ alone. A molecule keeps its factor when another one is placed on top of it.
3. The gas is ideal and in equilibrium with the stacks.
4. In the bulk condensed phase of the adsorbate, $N$ molecules have the partition function $q_L^N$, with the same $q_L$ as in the higher layers. The volume of this phase is set to zero in the pressure work.

The monolayer capacity is defined as one molecule per site, so $n_m=M$. The reduced coverage is $v=n/n_m$, which equals the mean stack height $\langle s\rangle$ over all sites, bare ones included.

### From activity to relative pressure

Let $\mu$ be the chemical potential and $\lambda=e^{\mu/kT}$ the absolute activity. For an ideal gas whose molecules have the partition function $z(T)$ per unit volume,

$$\lambda=\frac{P}{kT\,z(T)} .$$

At fixed temperature $\lambda$ is therefore proportional to the pressure $P$.

By premise 4 the condensed phase has the free energy $F=-NkT\ln q_L$. Its chemical potential is

$$\mu_c=\frac{\partial F}{\partial N}=-kT\ln q_L .$$

At the saturation pressure $P_0$ the gas and the condensed phase have equal chemical potentials. The activity there is $\lambda_0=1/q_L$. Dividing $\lambda$ by $\lambda_0$ gives

$$x\equiv\frac{P}{P_0}=\frac{\lambda}{\lambda_0}=\lambda q_L .$$

### The sum over one site

A stack of $s\ge1$ molecules has the partition function $q_1q_L^{s-1}$. Its weight in the grand canonical ensemble is

$$\lambda^s q_1q_L^{s-1}=\frac{q_1}{q_L}(\lambda q_L)^s=Cx^s,$$

with

$$C=\frac{q_1}{q_L}=\frac{j_1}{j_L}\,e^{(E_1-E_L)/kT}.$$

If $j_1=j_L$, this becomes $C=e^{(E_1-E_L)/kT}$. The bare site has weight 1. For $0\le x<1$ the geometric series converges, and the site sum is

$$\xi=1+C\sum_{s=1}^{\infty}x^s=1+\frac{Cx}{1-x}=\frac{1+(C-1)x}{1-x}.$$

Since the sites are distinguishable and independent, the grand partition function of the surface is $\Xi=\xi^M$.

### The isotherm

The mean number of adsorbed molecules is $n=\lambda\,\partial\ln\Xi/\partial\lambda$ at fixed temperature. Because $x$ is proportional to $\lambda$, the operator $\lambda\,\partial/\partial\lambda$ equals $x\,d/dx$. Hence

$$v=x\frac{d\ln\xi}{dx}
=\frac{(C-1)x}{1+(C-1)x}+\frac{x}{1-x}.$$

Over the common denominator the numerator is

$$x\big[(C-1)(1-x)+1+(C-1)x\big]=Cx .$$

The result is the BET isotherm,

$$\boxed{\frac{n}{n_m}=\frac{Cx}{(1-x)\,[1+(C-1)x]},\qquad 0\le x<1.}$$

The coverage rises with pressure at every $x>0$. To show this, write $\langle s\rangle=\sum_s s\,w_sx^s/\xi$ with $w_0=1$ and $w_s=C$ for $s\ge1$. Differentiating numerator and denominator gives

$$x\frac{dv}{dx}=\langle s^2\rangle-\langle s\rangle^2 .$$

The right side is the variance of the stack height. It is positive because several heights have nonzero probability.

Two limits follow from the boxed formula. As $x\to1$ the factor $1-x$ makes $v$ diverge, so the film grows without bound at saturation. If instead $x\to0$ and $C\to\infty$ with $y=Cx$ held fixed, then $v\to y/(1+y)$. This is the Langmuir isotherm of a single layer.

### Linear form

Dividing $x$ by $n(1-x)$ and inserting the isotherm gives

$$\frac{x}{n(1-x)}=\frac{1}{n_mC}+\frac{C-1}{n_mC}\,x .$$

The left side is linear in $x$. With intercept $a$ and slope $g$, the sum is $a+g=1/n_m$ and the ratio is $g/a=C-1$. Therefore

$$n_m=\frac1{a+g},\qquad C=1+\frac ga .$$

Two points of the isotherm at different $x>0$ thus determine both parameters within the model.

### Bare sites and stacks

The probability of each stack height is its weight divided by $\xi$:

$$p_0=\frac1\xi=\frac{1-x}{1+(C-1)x},\qquad p_s=Cx^sp_0\quad(s\ge1).$$

The covered fraction of the surface is

$$1-p_0=\frac{Cx}{1+(C-1)x}.$$

Comparison with the isotherm gives $v=(1-p_0)/(1-x)$. The mean height of the stacks on covered sites is therefore $1/(1-x)$.

### The point where the amount equals one monolayer

Setting $v=1$ requires

$$Cx=(1-x)[1+(C-1)x]=1+(C-2)x-(C-1)x^2 .$$

Collecting terms gives $(C-1)x^2+2x-1=0$, which can be written as

$$Cx^2=(1-x)^2 .$$

Both $x$ and $1-x$ are positive in the permitted range, so the positive square root applies: $\sqrt C\,x=1-x$. The monolayer amount is reached at

$$\boxed{x_m=\frac{1}{1+\sqrt C}.}$$

At this pressure $1-x_m=\sqrt C/(1+\sqrt C)$. The other factor is

$$1+(C-1)x_m=1+(\sqrt C-1)=\sqrt C .$$

The bare fraction is then

$$\boxed{p_0(x_m)=\frac{1}{1+\sqrt C}=x_m.}$$

An adsorbed amount of one monolayer thus does not mean that every site is covered. The bare fraction equals the relative pressure at which this amount is reached.

The remaining sites can be counted in the same way. Using $p_0=x_m$ and $Cx_m^2=(1-x_m)^2$,

$$p_s(x_m)=Cx_m^{s+1}=(1-x_m)^2x_m^{s-1}\qquad(s\ge1).$$

The fraction with one molecule is $(1-x_m)^2$. The fraction with two or more is

$$1-x_m-(1-x_m)^2=x_m(1-x_m).$$

The molecules above the first layer, counted per site, are $\sum_{s\ge1}(s-1)p_s=\langle s\rangle-(1-p_0)=p_0$ when $\langle s\rangle=1$. Their number equals the number of bare sites.

### The condition for a knee

A knee means here an initial range in which the slope of the isotherm falls with pressure, followed by a range in which it rises. The transition between them is an inflection point. Partial fractions simplify the derivatives:

$$v=\frac1{1-x}-\frac1{1+(C-1)x}.$$

Differentiating twice,

$$\frac{d^2v}{dx^2}=\frac{2}{(1-x)^3}-\frac{2(C-1)^2}{[1+(C-1)x]^3}.$$

Since $1+(C-1)x=(1-x)\xi$, this equals

$$\frac{d^2v}{dx^2}=\frac{2}{(1-x)^3}\left[1-\frac{(C-1)^2}{\xi^3}\right].$$

The site sum has the derivative $d\xi/dx=C/(1-x)^2>0$. It increases from 1 at $x=0$ without bound as $x\to1$. Two cases follow.

- For $0<C\le2$, $(C-1)^2\le1<\xi^3$ at every $x>0$. The slope rises throughout, and there is no knee.
- For $C>2$, $(C-1)^2>1$. The second derivative is negative at small $x$ and changes sign once, where $\xi=(C-1)^{2/3}$. There is a knee.

A knee therefore exists if and only if $C>2$. With $j_1=j_L$ this condition reads $E_1-E_L>kT\ln2$.

To locate the inflection for $C>2$, set $b=(C-1)^{1/3}>1$. The condition $\xi=b^2$ becomes

$$1+b^3x=b^2(1-x),$$

so that

$$x_i=\frac{b^2-1}{b^2(b+1)}=\frac{b-1}{b^2}.$$

At this point $1-x_i=(b^2-b+1)/b^2$ and $1+b^3x_i=b^2-b+1$. The partial-fraction form gives

$$v_i=\frac{b^2-1}{b^2-b+1},\qquad v_i-1=\frac{b-2}{b^2-b+1}.$$

The denominator is positive. The inflection therefore coincides with the monolayer amount at $b=2$, that is, at $C=9$. It lies below that amount for $2<C<9$ and above it for $C>9$.

### Numerical illustration: oxygen on a gate-oxide film

Consider O$_2$ on a model hafnium oxide film at 90 K. The film is a flat disc of diameter 300 mm, with adsorption counted on its exposed face. The model assumes an energy difference $E_1-E_L=$ 30 meV, equal prefactors $j_1=j_L$, and an assumed density of 7 adsorption sites per nm². The mass of one molecule is 31.998 amu.

The thermal energy is $kT=$ 7.76 meV, and the BET constant is

$C=e^{(E_1-E_L)/kT}=$ 47.9.

The threshold energy difference for a knee is $kT\ln2=$ 5.38 meV. The assumed difference exceeds it, so this isotherm has a knee.

The monolayer amount is reached at $x_m=1/(1+\sqrt C)=$ 0.126. At that pressure the sites are divided as follows:

| Sites | Expression | Fraction |
|---|---|---|
| Bare | $x_m$ | 0.126 |
| One molecule | $(1-x_m)^2$ | 0.763 |
| Two or more molecules | $x_m(1-x_m)$ | 0.110 |

For the inflection, $b=(C-1)^{1/3}=$ 3.61. It lies at $x_i=$ 0.200, where the coverage is $v_i=$ 1.15. This is above one monolayer, in agreement with $C>9$.

The disc area is 707 cm², and the monolayer capacity is $n_m=$ 4.95 × 10¹⁷ molecules. The adsorbed mass at $x_m$ is therefore 2.63 × 10⁻⁸ kg. At the higher relative pressure $x=$ 0.3, the isotherm gives $n/n_m=$ 1.36 and an adsorbed mass of 3.58 × 10⁻⁸ kg, while the bare fraction has fallen to 0.0465.